# The Hall factor for power-law momentum lifetimes in nondegenerate semiconductors

Q: A Hall measurement is supposed to count carriers. With current density $J_x$, magnetic field $B$ along $z$ and no transverse current, I measure $E_y$, form $R_H=E_y/(J_xB)$, and read the density from $R_H=1/(nq)$. Why should scattering enter at all?

A: If every carrier had the same lifetime $\tau$, it would cancel. When $\tau$ depends on energy, the drift current involves an average of $\tau$. The sideways current involves an average of $\tau^2$, because a carrier must first gain drift velocity during $\tau$ and then be deflected during $\tau$. The mean square differs from the squared mean, so I write $R_H=r_H/(nq)$ and have to calculate $r_H$.

Q: That is a picture. Which equation fixes the averages, and what does it assume?

A: Take one isotropic parabolic band, energy $E=mv^2/2$, carrier charge $q$ with its sign, and elastic scattering described by a momentum lifetime $\tau(E)$. Let $f=f_0+f_1$ be the distribution in velocity, with $\int f_0\,d^3v=n$. The steady Boltzmann equation is

$$\frac{q}{m}(\mathbf E+\mathbf v\times\mathbf B)\cdot\nabla_v f=-\frac{f_1}{\tau}.$$

Since $\nabla_vf_0=m\mathbf v f_0'$, with the prime meaning $d/dE$, the magnetic force gives zero on $f_0$. The electric force on $f_1$ is second order in the electric field and is dropped. On $f_1$ the magnetic term contains

$$(\mathbf v\times\mathbf B)\cdot\nabla_v=B(v_y\partial_{v_x}-v_x\partial_{v_y})=-B\,\partial_\phi ,$$

where $\phi$ is the angle of $\mathbf v$ in the plane. With $\omega=qB/m$, negative for electrons,

$$\frac{f_1}{\tau}-\omega\,\partial_\phi f_1=-q\,\mathbf E\cdot\mathbf v\,f_0'.$$

The source contains $\cos\phi$ and $\sin\phi$, so try $f_1=-qf_0'(v_xa_x+v_ya_y)$, with $a_x,a_y$ depending on energy alone. Because $\partial_\phi v_x=-v_y$ and $\partial_\phi v_y=v_x$, matching the coefficients of $v_x$ and $v_y$ gives

$$\frac{a_x}{\tau}-\omega a_y=E_x,\qquad \frac{a_y}{\tau}+\omega a_x=E_y .$$

Substituting one into the other,

$$a_x=\frac{\tau E_x+\omega\tau^2E_y}{1+\omega^2\tau^2},\qquad
a_y=\frac{\tau E_y-\omega\tau^2E_x}{1+\omega^2\tau^2}.$$

Q: You still need a thermal average. Why not weight with the number of carriers at each energy?

A: Because the current decides the weight. The term in $v_xv_y$ integrates to zero, and $v_x^2$ averages to $v^2/3=2E/(3m)$ over directions. With $d^3v\propto E^{1/2}dE$ and a constant $C$ such that $n=C\int E^{1/2}f_0\,dE$,

$$J_x=q\int v_xf_1\,d^3v=\frac{2q^2}{3m}\,C\int_0^\infty E^{3/2}(-f_0')\,a_x\,dE .$$

Integration by parts, with vanishing boundary terms, gives $\int E^{3/2}(-f_0')dE=\frac32\int E^{1/2}f_0\,dE$. The prefactor is therefore $n$ times a normalized average: $J_x=(nq^2/m)\langle a_x\rangle$, with weight $E^{3/2}(-f_0')$. For nondegenerate carriers $f_0\propto e^{-E/kT}$, and with $x=E/kT$

$$\langle A\rangle=\frac{\int_0^\infty A\,x^{3/2}e^{-x}dx}{\int_0^\infty x^{3/2}e^{-x}dx}.$$

One half power in $x^{3/2}$ is the density of states and the other full power is $v^2$. Reading off the coefficients of the fields,

$$\sigma_{xx}=\frac{nq^2}{m}\Big\langle\frac{\tau}{1+\omega^2\tau^2}\Big\rangle,\qquad
\sigma_{xy}=-\sigma_{yx}=\frac{nq^2}{m}\Big\langle\frac{\omega\tau^2}{1+\omega^2\tau^2}\Big\rangle .$$

Q: And the Hall coefficient, with its sign?

A: No transverse current means $0=-\sigma_{xy}E_x+\sigma_{xx}E_y$, so $E_x=\sigma_{xx}E_y/\sigma_{xy}$. Then $J_x=\sigma_{xx}E_x+\sigma_{xy}E_y=(\sigma_{xx}^2+\sigma_{xy}^2)E_y/\sigma_{xy}$, and

$$R_H=\frac{\sigma_{xy}}{B(\sigma_{xx}^2+\sigma_{xy}^2)} .$$

In a weak field, $\sigma_{xx}\to(nq^2/m)\langle\tau\rangle$ and $\sigma_{xy}\to(nq^2/m)\,\omega\langle\tau^2\rangle$, while $\sigma_{xy}^2$ is of order $B^2$ and drops out of the denominator. With $\omega/B=q/m$,

$$R_H=\frac{1}{nq}\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2},\qquad r_H=\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}.$$

The sign of $R_H$ is that of $q$: negative for electrons.

Q: Does a stronger field make the factor worse?

A: In this model it removes it. When $|\omega|\tau\gg1$ at the energies that matter, $\sigma_{xy}\to nq^2/(m\omega)=nq/B$, free of $\tau$, while $\sigma_{xx}\to(nq^2/m)\langle1/\tau\rangle/\omega^2$ is smaller by one power of $B$. Hence $R_H\to1/(nq)$ and $r_H\to1$. The form given for $\sigma_{xx}$ needs a finite $\langle1/\tau\rangle$. For a power law $\tau\propto E^r$ with $r\ge5/2$ that average diverges, but $\sigma_{xx}$ still falls faster than $1/B$ and the limit is the same. The classical equation leaves out Landau quantization, which can matter in the same regime.

Q: Now put in $\tau=\tau_0x^r$. What comes out?

A: Each moment is a gamma function. From $\int_0^\infty x^{p-1}e^{-x}dx=\Gamma(p)$,

$$\langle\tau^s\rangle=\tau_0^s\,\frac{\Gamma(5/2+sr)}{\Gamma(5/2)} .$$

Taking $s=2$ over the square of $s=1$, one factor $\Gamma(5/2)$ survives in the numerator:

$$r_H=\frac{\Gamma(5/2+2r)\,\Gamma(5/2)}{\Gamma(5/2+r)^2},\qquad r>-\tfrac54 .$$

The condition makes $\int x^{3/2+2r}e^{-x}dx$ converge at $x=0$. For any $r<0$ the slowest carriers have $|\omega|\tau>1$ however weak the field. While $r>-\tfrac54$, their contribution to $\langle\tau^2\rangle$ vanishes as the field goes to zero, so the weak-field expansion holds. For $r\le-\tfrac54$ that contribution diverges and the expansion fails.

For $r=-1/2$, use $\Gamma(3/2)=\sqrt\pi/2$, $\Gamma(5/2)=3\sqrt\pi/4$ and $\Gamma(2)=1$:

$$r_H=\frac{\sqrt\pi}{2}\cdot\frac{3\sqrt\pi}{4}=\frac{3\pi}{8}\approx1.178 .$$

For $r=3/2$, $\Gamma(11/2)=\frac92\cdot\frac72\cdot\frac52\cdot\frac32\cdot\frac12\sqrt\pi=945\sqrt\pi/32$ and $\Gamma(4)=6$:

$$r_H=\frac{1}{36}\cdot\frac{945\sqrt\pi}{32}\cdot\frac{3\sqrt\pi}{4}=\frac{2835\pi}{4608}=\frac{315\pi}{512}\approx1.933 .$$

A direct numerical solution of the Boltzmann equation, with the angle $\phi$ on a grid and $\omega\tau_0=10^{-4}$, gives 1.17810 and 1.93281. At $\omega\tau_0=1000$ it gives 1.00000 and 1.00001.

Q: Those two exponents look chosen to please. Where do they come from?

A: From the golden rule. For elastic scattering with squared matrix element $|M|^2$ (normalization volume removed), each event counts by the fraction $1-\cos\theta$ of forward momentum it destroys:

$$\frac1\tau=\frac{2\pi}{\hbar}\int\frac{d^3k'}{(2\pi)^3}|M|^2(1-\cos\theta)\,\delta(E'-E)=\frac{mk}{2\pi\hbar^3}\int_{-1}^{1}|M|^2(1-c)\,dc ,$$

where $c=\cos\theta$ and $k'^2dk'=(mk'/\hbar^2)\,dE'$ was used.

For acoustic phonons coupled through strain, $|M|^2\propto(q_p^2/\omega_p)(2N+1)$, with phonon wavevector $q_p$, frequency $\omega_p=sq_p$, sound speed $s$ and occupation $N$. If $\hbar\omega_p\ll kT$, then $2N+1\approx2kT/\hbar\omega_p$ and $q_p$ cancels. A constant $|M|^2$ leaves $1/\tau\propto k\propto E^{1/2}$, so $r=-1/2$. Keeping the full occupation at 300 K but still treating the scattering as elastic, with $m=0.40\,m_0$ and $s=13000$ m/s, gives a local exponent of $-0.507$ at $E=kT$. The energy carried off by the phonon is a neglected correction of the same small order, so this shows only that the exponent stays close to $-1/2$.

For density $N_I$ of singly charged impurities in permittivity $\varepsilon$, screened with inverse length $q_s$, $|M|^2=N_Ie^4/[\varepsilon^2(Q^2+q_s^2)^2]$ with $Q^2=2k^2(1-c)$. Put $y=Q^2$, so $dc=-dy/2k^2$:

$$\int_{-1}^{1}\frac{(1-c)\,dc}{(Q^2+q_s^2)^2}=\frac1{4k^4}\int_0^{4k^2}\frac{y\,dy}{(y+q_s^2)^2}
=\frac{1}{4k^4}\Big[\ln(1+\beta^2)-\frac{\beta^2}{1+\beta^2}\Big],$$

with $\beta=2k/q_s$. Multiplying by the prefactor,

$$\frac1\tau=\frac{N_Ie^4m}{8\pi\hbar^3\varepsilon^2k^3}\Big[\ln(1+\beta^2)-\frac{\beta^2}{1+\beta^2}\Big].$$

If the bracket is held constant, $\tau\propto k^3\propto E^{3/2}$. Fast carriers are hard to deflect. For impurities the golden rule is the Born approximation, reliable when $ka\gg1$, with $a=4\pi\varepsilon\hbar^2/(me^2)$ the donor Bohr radius. With the parameters used below, $ka\approx0.7$ at $E=kT$, so the formula overestimates the rate for slow carriers.

Q: The bracket is not constant. How much does that cost?

A: With $N_I=n=10^{16}$ cm$^{-3}$, relative permittivity 9.8, Debye screening, 300 K and the same mass, the local exponent at $3kT$ is 1.37 instead of 1.5. Then $r_H=1.76$. At a thousandth of the density it is 1.84. The value 1.93 belongs to the frozen logarithm.

Q: At least the two numbers bracket any mixture of the two mechanisms?

A: They do not. Since $\langle\tau^2\rangle-\langle\tau\rangle^2=\langle(\tau-\langle\tau\rangle)^2\rangle\ge0$, the isotropic model has $r_H\ge1$, with equality for constant $\tau$. For power laws,

$$\frac{d\ln r_H}{dr}=2\psi(5/2+2r)-2\psi(5/2+r),$$

where $\psi=\Gamma'/\Gamma$ increases for positive argument. The derivative has the sign of $r$. The factor therefore falls from $3\pi/8$ at $r=-1/2$ to 1 at $r=0$, and rises to $315\pi/512$ at $r=3/2$.

A mixture follows the same logic. Adding rates gives $1/\tau\propto x^{1/2}+\lambda x^{-3/2}$. Acoustic scattering shortens $\tau$ at high energy and impurities shorten it at low energy, so $\tau$ has a broad maximum. When the two rates are comparable near $E=kT$, it varies less over the thermal range than for either mechanism alone. The numerical minimum over $\lambda$ is $r_H=1.03$, at $\lambda=0.65$. The quoted pair are single-mechanism limits, not bounds.

Q: Show me what this does to a measurement.

A: Take a Hall bar of n-type material with rough 4H-SiC parameters: $n=10^{16}$ cm$^{-3}$, drift mobility $\mu=800$ cm$^2$/Vs, 300 K, thickness $t=10$ µm, width $w=1$ mm, current $I=1$ mA and $B=0.5$ T. Assume acoustic scattering alone first. Then

$$|R_H|=\frac{1.178}{(1.602\times10^{-19}\,\mathrm C)(10^{16}\,\mathrm{cm^{-3}})}=735\ \mathrm{cm^3/C}.$$

The Hall voltage is $V_H=E_yw$ and $J_x=I/(wt)$, so the width cancels:

$$|V_H|=\frac{|R_H|IB}{t}=\frac{(7.35\times10^{-4}\,\mathrm{m^3/C})(10^{-3}\,\mathrm A)(0.5\,\mathrm T)}{10^{-5}\,\mathrm m}=36.8\ \mathrm{mV}.$$

Setting $r_H=1$ would have predicted 31.2 mV. Read the other way, the voltage yields an apparent density $n/r_H=8.5\times10^{15}$ cm$^{-3}$, 15% below the true one. The Hall mobility is $|R_H|\sigma=r_H\mu=942$ cm$^2$/Vs, since $\sigma=ne\mu$. The errors cancel when the apparent density and the Hall mobility are multiplied: $e$ times their product is the measured conductivity. With $r=3/2$ at the same drift mobility, the apparent density would be $5.2\times10^{15}$ cm$^{-3}$ and the Hall mobility 1546 cm$^2$/Vs.

Q: Is 0.5 T weak, and is this gas nondegenerate?

A: Yes, for this purpose. Here $\mu B=0.04$, and the full-field solution lowers $r_H$ by 0.18%. The density is $5\times10^{-4}$ of the band's effective density of states, and Fermi statistics shift $r_H$ by about 0.003%. The driving field, $7.8\times10^{-6}$ MV/cm, gives a drift velocity $4\times10^{-4}$ of the thermal speed $\sqrt{2kT/m}$. With all donors 0.06 eV deep and no compensation, about 1% stay neutral; with half of them at 0.12 eV it would be about 6%. That separates donor density from $n$ but does not enter the formula for $r_H$.

Q: Silicon carbide does not have your isotropic band. What does that change?

A: More than the corrections above. Take three equally filled valleys, turned by 120° about the $c$ axis, with in-plane masses $m_1,m_2$, the field along $c$, and $\tau$ still a function of energy alone. In one valley's own axes the force changes $v_x$ at a rate divided by $m_1$ and $v_y$ at a rate divided by $m_2$. The earlier pair of equations becomes

$$\frac{a_x}{\tau}-\frac{qB}{m_2}a_y=E_x,\qquad \frac{a_y}{\tau}+\frac{qB}{m_1}a_x=E_y ,$$

so to first order $a_x=\tau E_x+qB\tau^2E_y/m_2$. The average of $v_x^2$ on an energy shell is now $2E/(3m_1)$. If all carriers were in this valley, $\sigma_{xx}=nq^2\langle\tau\rangle/m_1$, $\sigma_{yy}=nq^2\langle\tau\rangle/m_2$ and $\sigma_{xy}=nq^3B\langle\tau^2\rangle/(m_1m_2)$.

Averaging over the three orientations replaces the diagonal elements by half their sum, while the antisymmetric part is unchanged by rotation:

$$\bar\sigma_{xx}=nq^2\langle\tau\rangle\frac{m_1+m_2}{2m_1m_2},\qquad
r_H=\frac{nq\,\sigma_{xy}}{B\bar\sigma_{xx}^2}=\frac{4m_1m_2}{(m_1+m_2)^2}\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}.$$

For masses 0.58 and 0.31 $m_0$ the multiplier is $0.719/0.792=0.908$, and the acoustic factor drops to 1.07. Since the multiplier is below 1, the bound $r_H\ge1$ no longer holds in such a band.

Q: And optical phonons? They change the energy, so your lifetime is gone.

A: For polar phonons it is. A carrier scattered to another energy keeps some memory of its direction, so the amplitudes at different energies are coupled. Let $L$ be the linear collision operator acting on the amplitude of the first angular harmonic. The magnetic field adds $i\omega$ to it, and $(L+i\omega)^{-1}\approx L^{-1}-i\omega L^{-2}$. Thus $\langle\tau\rangle$ and $\langle\tau^2\rangle$ are replaced by

$$\frac{(v,L^{-1}v)}{(v,v)},\qquad\frac{(v,L^{-2}v)}{(v,v)},$$

where the inner product has weight $x^{1/2}e^{-x}$. If $L=1/\tau$, the two factors of $v$ restore the weight $x^{3/2}e^{-x}$.

I solved this on an energy grid, retuning the acoustic strength each time to hold the drift mobility at 800 cm$^2$/Vs. Relative to $3\pi/8$, and before the valley multiplier:

- adding impurities, with the Born rate, gives $r_H=1.06$, a shift of −10%;
- adding 0.12 eV polar phonons gives 1.13, or −4%;
- adding 0.085 eV intervalley phonons gives 1.25, or +6%;
- all four mechanisms together give 1.15, or −2%.

Q: Impurities alone would allow a mobility of 34,000 cm$^2$/Vs, you say in the output. How can so weak a mechanism move the factor by 10%?

A: The impurity-only mobility is a poor measure of its influence here. It is set by fast carriers, whereas in the mixture impurities act on slow ones; they lower the drift mobility itself by about a tenth, far more than the 2% that adding inverse mobilities would suggest. The impurity rate relative to the acoustic rate grows somewhat more slowly than $x^{-2}$ towards low energy, and screening ends the growth below $x\sim10^{-3}$. For acoustic scattering the integrand of $\langle\tau^2\rangle$ is $x^{1/2}e^{-x}$, against $xe^{-x}$ for $\langle\tau\rangle$, so the mean square depends more on slow carriers. Impurities cut those long lifetimes. For the intervalley result I offer a conjecture: emission above the phonon threshold makes $\tau$ fall faster with energy and so widens its spread.

Q: What, then, should I use for a real 4H-SiC layer?

A: The density, thickness and mobility above are in the range of lightly doped power-device layers, and the masses, permittivities and phonon energies are rough typical values. The intervalley strength is a chosen ratio of 5 to the acoustic one, so its effect is a sensitivity, not a prediction. Multiplying the four-mechanism factor by the valley multiplier gives about 1.05 and an apparent density of $9.5\times10^{15}$ cm$^{-3}$. The density error is then about 5%, rather than the 15% of the simple acoustic model. Real layers break the assumptions of one isotropic band and one scattering law; here those two changes lower $r_H$ by about 9% and 2%. The second figure depends on the chosen intervalley ratio: without intervalley scattering it would be about 8%, and the estimate would fall just below 1. Anisotropic scattering and nonparabolic bands are not included. A lifetime 20% shorter along the $m_1=0.58\,m_0$ axis than along the $m_2$ axis would alone lower the valley multiplier from 0.91 to 0.84 and bring the estimate below 1. So 1.05 is an estimate and not a calibration. Where the density must be known to a few per cent, $r_H$ has to be determined for the layer, for instance by a high-field measurement if $\mu B\gg1$ can be reached. At 800 cm$^2$/Vs, $\mu B=1$ already needs 12.5 T. The numerical output below gives the remaining inputs and digits.

## Computed results

```
Exact r_H, r=-1/2: 3*pi/8 = 1.17810
Exact r_H, r=3/2: 315*pi/512 = 1.93282
r=-0.5: Boltzmann r_H 1.17810, formula 1.17810, <tau>/tau0 0.7523
r= 0.0: Boltzmann r_H 1.00000, formula 1.00000, <tau>/tau0 1.0000
r= 0.5: Boltzmann r_H 1.10447, formula 1.10447, <tau>/tau0 1.5045
r= 1.5: Boltzmann r_H 1.93281, formula 1.93282, <tau>/tau0 4.5135
Strong field (b=1000), r=-0.5: r_H 1.00000
Strong field (b=1000), r= 1.5: r_H 1.00001
Lowest r_H of acoustic+impurity mixture: 1.0293
  at impurity/acoustic rate ratio (E=kT): 0.654
Inputs: T 300 K, n 1.0e+16 cm^-3, drift mobility 800 cm2/Vs
Inputs: B 0.50 T, thickness 10 um, width 1 mm, current 1 mA
Valley masses (m0): 0.58, 0.31 in plane, 0.33 along c; scalar 0.40
Permittivities: static 9.8, high-frequency 6.6
Phonons: polar 0.120 eV, intervalley 0.085 eV, strength ratio 5
Sound speed 13000 m/s, donor depth 0.060 eV
Acoustic exponent r at E=kT: equipartition -0.5000, full phonons -0.5065
Screened-impurity exponent r at E=3kT: 1.365
Screened-impurity r_H: 1.7631 at n, 1.8415 at n/1000
Hall coefficient (electrons): -735.31 cm3/C
Hall voltage magnitude: 36.766 mV; with r_H=1: 31.208 mV
Apparent density: 8.4883e+15 cm^-3
Hall mobility: 942.5 cm2/Vs
For r=3/2 instead: apparent density 5.1738e+15 cm^-3, mobility 1546.3 cm2/Vs
Mobility times B: 0.0400; r_H at this B: 1.17598 (shift -0.179 %)
Driving field: 7.802e-06 MV/cm; drift/thermal speed: 4.14e-04
Band density of states Nc: 1.834e+19 cm^-3; n/Nc: 5.45e-04
Degeneracy shift of r_H: -0.0033 %
Neutral donor fraction: 1.10 %
Valley anisotropy multiplier: 0.9080; acoustic r_H with it: 1.0697
Mobility from impurities alone: 34385 cm2/Vs
Mobility from polar phonons alone: 4292 cm2/Vs
r_H with acoustic strength retuned to the same drift mobility:
  acoustic + impurity: 1.059 (shift -10.1 %)
  acoustic + polar: 1.133 (shift -3.8 %)
  acoustic + intervalley: 1.253 (shift 6.4 %)
  all four: 1.154 (shift -2.1 %)
Estimate, all four times valley anisotropy: r_H 1.047
Apparent density with this estimate: 9.547e+15 cm^-3
```
